# Nonuniform Energy Resolution of the Jackson Kernel: a program that tests the result

```python
"""
Resolution of the Jackson-damped Chebyshev expansion of a spectral level.

Result under test: a level at x = a in [-1, 1], expanded with N moments,
becomes a density with mean a*cos(q) and variance
    sigma^2 = sin(q)^2 * (N*(1-a^2) + a^2) / (N+1),   q = pi/(N+1).
Thus sigma ~ pi*sqrt(1-a^2)/N inside and sigma ~ pi/N^(3/2) at the ends.
At an end the median distance scales as N^(-2); the rms width is due to tails.
Symbols: W = half-width of the energy window, x = energy/W = cos(theta),
g_n = Jackson factors, mu_n = Chebyshev moments of the level.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def jackson(N):
    n = np.arange(N)
    q = np.pi / (N + 1)
    return ((N - n + 1) * np.cos(n * q) + np.sin(n * q) / np.tan(q)) / (N + 1)


def level_moments(a, N):
    return np.cos(np.arange(N) * np.arccos(a))


def angular_series(mu, theta):
    """pi*sqrt(1-x^2) times the reconstructed density, at x = cos(theta)."""
    N = len(mu)
    c = 2 * jackson(N) * mu
    c[0] /= 2
    return np.cos(np.outer(np.atleast_1d(theta), np.arange(N))) @ c


def mean_and_rms(mu):
    """Gauss-Chebyshev quadrature of the reconstructed density."""
    M = len(mu) + 8
    theta = (np.arange(M) + 0.5) * np.pi / M
    x, weight = np.cos(theta), angular_series(mu, theta) / M
    assert abs(weight.sum() - 1) < 1e-9
    assert weight.min() > -1e-11
    mean = weight @ x
    return mean, np.sqrt(weight @ (x - mean) ** 2)


def sigma_law(a, N):
    q = np.pi / (N + 1)
    return np.sin(q) * np.sqrt((N * (1 - a * a) + a * a) / (N + 1))


# Jackson factors from the optimal amplitudes of a squared trigonometric sum
for N in (7, 60):
    path = 0.5 * (np.eye(N, k=1) + np.eye(N, k=-1))
    values, vectors = np.linalg.eigh(path)
    amplitude = vectors[:, -1]
    autocorrelation = np.correlate(amplitude, amplitude, "full")[N - 1:]
    assert abs(values[-1] - np.cos(np.pi / (N + 1))) < 1e-12
    assert np.allclose(autocorrelation, jackson(N), atol=1e-11)

# Closed form of the angular kernel against its cosine series
for N in (9, 64):
    q = np.pi / (N + 1)
    eta = np.linspace(0.013, 3.1, 57)
    series = angular_series(np.ones(N), eta) / (2 * np.pi)
    closed = (np.sin(q) * np.cos((N + 1) * eta / 2)
              / (np.cos(eta) - np.cos(q))) ** 2 / (np.pi * (N + 1))
    assert np.allclose(series, closed, rtol=1e-7, atol=1e-11)

# Exact mean and variance against quadrature
for N in (5, 40, 400):
    for a in (-1.0, -0.73, 0.0, 0.5, 0.99, 1.0):
        mean, rms = mean_and_rms(level_moments(a, N))
        assert abs(mean - a * np.cos(np.pi / (N + 1))) < 1e-10
        assert abs(rms / sigma_law(a, N) - 1) < 1e-4

# Scaling exponents and prefactors from quadrature widths
orders = (100, 400, 1600)
centre = [mean_and_rms(level_moments(0.0, N))[1] for N in orders]
end = [mean_and_rms(level_moments(1.0, N))[1] for N in orders]
slope_centre = np.log(centre[2] / centre[1]) / np.log(4)
slope_end = np.log(end[2] / end[1]) / np.log(4)
assert abs(slope_centre + 1) < 0.005 and abs(slope_end + 1.5) < 0.005
for a in (0.0, 0.5, 0.9):
    rms = mean_and_rms(level_moments(a, 1600))[1]
    assert abs(rms * 1600 / (np.pi * np.sqrt(1 - a * a)) - 1) < 0.005
assert abs(end[2] * 1600 ** 1.5 / np.pi - 1) < 0.005


# Limiting peak shape in the scaled angle u = (N+1)*eta
def limit_density(u):
    return 4 / np.pi**3 * (np.cos(u / 2) / (1 - (u / np.pi) ** 2)) ** 2


half_u = brentq(lambda u: limit_density(u) / limit_density(0) - 0.5,
                1.05 * np.pi, 1.5 * np.pi)
fwhm_ratio = 2 * half_u / np.pi
N = 400
q = np.pi / (N + 1)
for a in (0.0, 0.5):
    mu = level_moments(a, N)

    def density(x):
        return angular_series(mu, np.arccos(x))[0] / (np.pi * np.sqrt(1 - x * x))

    half = density(a) / 2
    reach = 2 * q * np.sqrt(1 - a * a)
    right = brentq(lambda x: density(x) - half, a, a + reach)
    left = brentq(lambda x: density(x) - half, a - reach, a)
    assert abs((right - left) / sigma_law(a, N) / fwhm_ratio - 1) < 0.01


# End level: median distance, divergence and origin of the variance
def median_distance(N):
    n, g = np.arange(1, N), jackson(N)[1:]

    def excess(t):
        return (t + 2 * np.sum(g * np.sin(n * t) / n)) / np.pi - 0.5

    t = brentq(excess, 0.0, 2 * np.pi / N, xtol=1e-14)
    return 2 * np.sin(t / 2) ** 2


median_u = brentq(lambda u: 2 * quad(limit_density, 0, u)[0] - 0.5, 0.5, 3.0)
medians = [median_distance(N) for N in orders]
slope_median = np.log(medians[2] / medians[1]) / np.log(4)
assert abs(slope_median + 2) < 0.005
assert abs(medians[2] * 2 * 1601**2 / median_u**2 - 1) < 0.002

mu_end = level_moments(1.0, 400)
near = []
for distance in (1e-8, 1e-10):
    t = 2 * np.arcsin(np.sqrt(distance / 2))
    near.append(angular_series(mu_end, t)[0] / (np.pi * np.sin(t)))
assert abs(near[1] / near[0] / 10 - 1) < 1e-3

nodes, node_weights = np.polynomial.legendre.leggauss(700)
theta = 0.75 * np.pi + 0.25 * np.pi * nodes
far = 0.25 * node_weights * angular_series(mu_end, theta)
end_mean, end_rms = mean_and_rms(mu_end)
far_weight = far.sum()
far_share = far @ (np.cos(theta) - end_mean) ** 2 / end_rms**2
assert abs(far_share - 0.5) < 0.005
assert abs(far_weight * 3 * 400**3 / (2 * np.pi) - 1) < 0.02

# Crossover: interior and end terms of the variance are equal
a_cross = np.sqrt(400 / 401)
cross_rms = mean_and_rms(level_moments(a_cross, 400))[1]
assert abs((cross_rms / end_rms) ** 2 - 2 * 400 / 401) < 1e-3

# Worked example: tight-binding ring, moments from the Hamiltonian recursion
sites, hopping, N = 60, 2.5, 400
W = 2 * hopping
ring = hopping * (np.roll(np.eye(sites), 1, axis=0)
                  + np.roll(np.eye(sites), -1, axis=0))


def ring_moments(k, half_width):
    v = np.cos(2 * np.pi * k * np.arange(sites) / sites)
    v /= np.linalg.norm(v)
    energy = v @ ring @ v
    assert np.linalg.norm(ring @ v - energy * v) < 1e-11
    X = ring / half_width
    previous, current = v, X @ v
    mu = [v @ previous, v @ current]
    for _ in range(N - 2):
        previous, current = current, 2 * X @ current - previous
        mu.append(v @ current)
    return energy, np.array(mu)


print(f"Ring: {sites} sites, hopping {hopping:.2f} eV, W = {W:.2f} eV, N = {N}")
print("Level energy, a, rms width, interior-law width, downward mean shift:")
ring_widths = {}
for k in (15, 10, 5, 0):
    energy, mu = ring_moments(k, W)
    a = energy / W
    mean, rms = mean_and_rms(mu)
    assert abs(rms / sigma_law(min(a, 1.0), N) - 1) < 1e-4
    interior = np.pi * np.sqrt(max(0.0, 1 - a * a)) / N
    ring_widths[k] = W * rms
    print(f"  E = {abs(energy):.4f} eV, a = {abs(a):.5f}, rms = {W*rms:.6f} eV, "
          f"interior = {W*interior:.6f} eV, shift = {abs(energy-W*mean):.3e} eV")
print(f"Centre rms width = {ring_widths[15]/HARTREE_EV:.4e} hartree")
print(f"End rms width = {ring_widths[0]/HARTREE_EV:.4e} hartree")
print(f"Ratio centre/end rms width = {ring_widths[15]/ring_widths[0]:.3f}")
print(f"End law W*pi/N^(3/2) = {W*np.pi/N**1.5:.6f} eV")

W_padded = W / 0.99
energy, mu = ring_moments(0, W_padded)
padded_rms = W_padded * mean_and_rms(mu)[1]
assert abs(padded_rms / (W_padded * sigma_law(0.99, N)) - 1) < 1e-4
assert padded_rms > 2 * ring_widths[0]
print(f"Padded window W = {W_padded:.5f} eV: top-level a = {energy/W_padded:.4f}")
print(f"Padded window: top-level rms width = {padded_rms:.6f} eV")
print(f"Padded/unpadded top-level rms width = {padded_rms/ring_widths[0]:.3f}")

target = 0.01
print(f"Target rms width = {target:.3f} eV")
for label, a in (("centre", 0.0), ("end", 1.0)):
    needed = 2
    while W * sigma_law(a, needed) > target:
        needed += 1
    assert W * mean_and_rms(level_moments(a, needed))[1] <= target
    assert W * mean_and_rms(level_moments(a, needed - 1))[1] > target
    print(f"  Moments needed at {label} = {needed}")

print("Scaling with N (W as above): centre rms, end rms, end median distance")
for i, order in enumerate(orders):
    print(f"  N = {order}: {W*centre[i]:.6f} eV, {W*end[i]:.4e} eV, "
          f"{W*medians[i]:.4e} eV")
print(f"Exponents, N = 400 to 1600: centre rms {slope_centre:.4f}, "
      f"end rms {slope_end:.4f}, end median {slope_median:.4f}")
print(f"Interior full width at half height / rms width = {fwhm_ratio:.4f}")
print(f"Median scaled angle u_m = {median_u:.4f} (dimensionless)")
print(f"u_m^2/2 = {median_u**2/2:.4f} (dimensionless)")
print(f"End rms width / end median distance, N = 400: {end[1]/medians[1]:.2f}")
print(f"End level, N = 400: weight at x < 0 = {far_weight:.3e}")
print(f"End level, N = 400: variance share from x < 0 = {far_share:.4f}")
print(f"Crossover distance from end, N = 400: {W*(1-a_cross):.6f} eV")
print(f"Rms width at crossover, N = 400: {W*cross_rms:.6f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Ring: 60 sites, hopping 2.50 eV, W = 5.00 eV, N = 400
Level energy, a, rms width, interior-law width, downward mean shift:
  E = 0.0000 eV, a = 0.00000, rms = 0.039123 eV, interior = 0.039270 eV, shift = 1.211e-14 eV
  E = 2.5000 eV, a = 0.50000, rms = 0.033895 eV, interior = 0.034009 eV, shift = 7.672e-05 eV
  E = 4.3301 eV, a = 0.86603, rms = 0.019635 eV, interior = 0.019635 eV, shift = 1.329e-04 eV
  E = 5.0000 eV, a = 1.00000, rms = 0.001956 eV, interior = 0.000000 eV, shift = 1.534e-04 eV
Centre rms width = 1.4377e-03 hartree
End rms width = 7.1887e-05 hartree
Ratio centre/end rms width = 20.000
End law W*pi/N^(3/2) = 0.001963 eV
Padded window W = 5.05051 eV: top-level a = 0.9900
Padded window: top-level rms width = 0.005908 eV
Padded/unpadded top-level rms width = 3.020
Target rms width = 0.010 eV
  Moments needed at centre = 1570
  Moments needed at end = 135
Scaling with N (W as above): centre rms, end rms, end median distance
  N = 100: 0.154728 eV, 1.5473e-02 eV, 1.0514e-03 eV
  N = 400: 0.039123 eV, 1.9561e-03 eV, 6.6682e-05 eV
  N = 1600: 0.009808 eV, 2.4521e-04 eV, 4.1832e-06 eV
Exponents, N = 400 to 1600: centre rms -0.9980, end rms -1.4980, end median -1.9973
Interior full width at half height / rms width = 2.3779
Median scaled angle u_m = 2.0710 (dimensionless)
u_m^2/2 = 2.1445 (dimensionless)
End rms width / end median distance, N = 400: 29.34
End level, N = 400: weight at x < 0 = 3.236e-08
End level, N = 400: variance share from x < 0 = 0.4992
Crossover distance from end, N = 400: 0.006238 eV
Rms width at crossover, N = 400: 0.002763 eV
ALL CHECKS PASSED
```
